**Half-select margins in field-written magnetic memory: response to four changes**

**The question**

A model array of uniaxial single-domain bits is written by crossed lines. One line supplies a field of magnitude H_x along the easy axis, the other a field H_y along the hard axis. The bit at the crossing feels both and must switch; every other bit on the two lines feels one field and must keep its state. The anisotropy field H_k has a Gaussian spread with relative standard deviation σ = 8 percent. What happens to the write and half-select margins if

1. σ rises to 10 percent,
2. the two line fields become unequal, H_y/H_x = 0.8,
3. the bit volume doubles,
4. the anisotropy constant of every bit rises by 10 percent while the line fields stay as they are?

**The switching condition**

Let a bit have volume V, magnetization M_s and anisotropy constant K, with H_k defined by K = μ₀M_sH_k/2, and let h = H/H_k. Its moment rotates coherently in the plane, at angle φ from the +x easy direction, and starts at φ = 0. The easy-axis field points along −x, the hard-axis field along +y. Then

E/(KV) = sin²φ + 2(h_x cos φ − h_y sin φ).

For 0 < φ < π/2 and both fields nonzero, the slope can be written

d(E/KV)/dφ = 2 sin φ cos φ [1 − f(φ)], f(φ) = h_x/cos φ + h_y/sin φ.

The function f is convex, diverges at both ends of the interval, and is smallest at tan³φ = h_y/h_x, where it equals (h_x^(2/3) + h_y^(2/3))^(3/2). If this minimum is below 1, the slope has two zeros, and the lower one is an energy minimum that holds the moment. If it is above 1, the energy falls all the way to φ = π/2, and a damped moment moves on into the second quadrant. When the fields are removed slowly, it relaxes to −x. The switching boundary is therefore the astroid

h_x^(2/3) + h_y^(2/3) = 1, or h_x = cos³φ, h_y = sin³φ.

On it, h_x² + h_y² = 1 − (3/4) sin²2φ. The total field is smallest at φ = π/4, where it equals 1/2 and h_x = h_y = c = 1/(2√2) = 0.354.

**The half-selected bit**

With the opposing easy-axis field alone, E/(KV) = 1 + h² − (cos φ − h)². The moment starts at φ = 0, and the maximum is at cos φ = h. With the hard-axis field alone, E/(KV) = (sin φ − h)² − h². The minimum is at sin φ = h, and the maximum at φ = π/2. Both cases give the barrier

ΔE = KV(1 − h)², 0 ≤ h < 1.

**Margins of the array**

Let the spread come from K, with M_s and V common to all bits. Write k for a bit's H_k divided by the array mean, a for the larger line field divided by the same mean, and K̄ for the mean anisotropy constant. Then KV = kK̄V and h = a/k, so

ΔE = K̄V (k − a)²/k.

The design is to cover bits within n = 4 standard deviations of the mean, an assumed choice. The band edges are k₋ = 1 − nσ and k₊ = 1 + nσ. For equal line fields, writing the strongest bit requires a ≥ ck₊, and holding the weakest half-selected bit requires a < k₋. The window has width

w = k₋ − ck₊ = 1 − c − (1 + c)nσ.

The drive is set at the lower edge, a = ck₊ = 0.467, where the strongest bit just reaches the astroid. The weakest bit then has the margin k₋ − a = w = 0.213 and the barrier K̄V w²/k₋. With an assumed K̄V/(k_BT) = 100, this barrier is 6.69 k_BT.

The same drive rule applies in changes 1 to 3. In change 4 the drive is held.

**Change 1: wider spread**

*Reasoning.* The strongest bit demands more field while the weakest tolerates less, so the window narrows from both sides. It is linear in σ and closes at σ = (1 − c)/[n(1 + c)], which is 11.9 percent. The step from 8 to 10 percent uses up a fraction 0.508 of the remaining distance, so the window loses that fraction. The barrier goes as w²/k₋ and must fall by a larger factor than the window.

*Calculation.* The window becomes 0.105, which is 0.492 of its former value. The weakest barrier becomes 1.84 k_BT, which is 0.275 of its former value.

**Change 2: unequal line fields**

*Reasoning.* Equal fields minimize the total field, so a small imbalance raises the total only in second order. The half-selected bit, however, feels one line, and the larger line field responds in first order. For r = H_y/H_x ≤ 1 the astroid gives

h_x = (1 + r^(2/3))^(−3/2),

whose logarithmic slope d ln h_x/d ln r is −1/2 at r = 1. The larger field should therefore grow by about the factor r^(−1/2) = 1.12, and the window should shrink to about 0.158. Exchanging the two fields gives the same loss, because the astroid and the two barriers are symmetric in them.

*Calculation.* The total field rises by 0.82 percent, but the larger line field rises by 11.3 percent, to a = 0.520. The margin falls to 0.160 and the weakest barrier to 3.78 k_BT.

**Change 3: doubled volume**

*Reasoning.* With K and M_s fixed, H_k does not contain V. The astroid, the drive and the window stay put, while every barrier doubles. Let thermal escape follow the Arrhenius law τ = τ₀ exp(ΔE/k_BT), with an assumed, fixed τ₀ = 1 ns. Doubling the exponent then squares the ratio τ/τ₀.

*Calculation.* The weakest barrier rises to 13.4 k_BT. Under a continuously applied half-select field, the mean waiting time of this bit rises from 0.805 μs to 649 μs.

**Change 4: stronger anisotropy at held drive**

*Reasoning.* The two margins now move in opposite directions. Half-selected bits gain twice, since K rises and h falls. From ΔE ∝ (k − a)²/k, the logarithmic slope of the barrier with respect to K is (k + a)/(k − a), which is 5.38 for the weakest bit. To first order its barrier should rise by 54 percent. Selected bits lose: the largest writable H_k is fixed by the drive, while the mean moves towards it and the absolute spread grows.

*Calculation.* With g = 1.1 as the factor on K, the weakest barrier becomes K̄V(gk₋ − a)²/(gk₋), or 10.6 k_BT, a rise of 58.1 percent. The write margin drops from 4 to

z = (k₊/g − 1)/σ = 2.50

standard deviations. The Gaussian fraction of bits that a write fails to switch, ½ erfc(z/√2), rises from 3.17 × 10⁻⁵ to 0.00621, by a factor of 196.

**Comparison**

Half-select margins are in units of the original mean H_k.

| Case | Half-select margin | Weakest barrier / k_BT | Write margin / σ |
|---|---|---|---|
| Starting array | 0.213 | 6.69 | 4 |
| 1. Wider spread | 0.105 | 1.84 | 4 |
| 2. Unequal fields | 0.160 | 3.78 | 4 |
| 3. Doubled volume | 0.213 | 13.4 | 4 |
| 4. Stronger anisotropy | 0.281 | 10.6 | 2.50 |

Changes 1 and 2 reduce the protection of half-selected bits. Change 3 improves it at no cost in write margin, and change 4 buys it with failed writes.